# Is the ground-state virtual photon number the same in every gauge?: a program that tests the result

```python
# RESULT UNDER TEST
# A charge q (mass m, harmonic frequency w0) coupled to one cavity mode
# (frequency wc, volume V) has ground-state expectations of a^dagger a
#   N_C = [Sigma + wp^2/(2 wc)]/(2 S) - 1/2   (Coulomb gauge)
#   N_D = [Sigma + wp^2/(2 w0)]/(2 S) - 1/2   (dipole gauge)
# with wp^2 = q^2/(eps0 m V), Sigma = w0 + wc, S = sqrt(Sigma^2 + wp^2).
# They differ unless wc = w0, although both gauges describe the same state.
# The closed forms are compared with diagonalization in a number basis.
import numpy as np
from scipy.linalg import eigh
from scipy.constants import hbar, e, m_e, epsilon_0

q = -e
w0 = 2.0 * e / hbar
SIZE = 22                      # number states kept per oscillator


def oscillator_matrices(n):
    """Exact n x n blocks of b+b^dag, i(b^dag-b) and their squares."""
    b = np.diag(np.sqrt(np.arange(1.0, n + 4)), 1)
    plus = b + b.T
    minus = 1j * (b.T - b)
    blocks = (plus, minus, plus @ plus, minus @ minus)
    return tuple(mat[:n, :n] for mat in blocks)


def scales(wc, volume):
    x0 = np.sqrt(hbar / (2 * m_e * w0))
    p0 = np.sqrt(hbar * m_e * w0 / 2)
    A0 = np.sqrt(hbar / (2 * epsilon_0 * volume * wc))
    return x0, p0, A0


def ground(gauge, wc, volume, levels=SIZE):
    """Ground energy (eV) and state as matrix [matter, photon]."""
    x0, p0, A0 = scales(wc, volume)
    X, Y, X2, Y2 = oscillator_matrices(levels)
    F, G, F2, G2 = oscillator_matrices(SIZE)
    one_m, one_f = np.eye(levels), np.eye(SIZE)
    matter = p0**2 * Y2 / (2 * m_e) + m_e * w0**2 * x0**2 * X2 / 2
    field = hbar * wc * np.diag(np.arange(SIZE) + 0.5)
    H = np.kron(matter, one_f) + np.kron(one_m, field)
    if gauge == "C":
        H = H - q * p0 * A0 / m_e * np.kron(Y, F)
        H = H + (q * A0)**2 / (2 * m_e) * np.kron(one_m, F2)
    else:
        H = H + q * x0 * A0 * wc * np.kron(X, G)
        self_energy = (q * x0)**2 / (2 * epsilon_0 * volume)
        H = H + self_energy * np.kron(X2, one_f)
    val, vec = eigh(H / e, subset_by_index=[0, 0])
    return val[0], vec[:, 0].reshape(levels, SIZE)


def mean(state, matter_op=None, field_op=None):
    out = state if matter_op is None else matter_op @ state
    out = out if field_op is None else out @ field_op.T
    return np.vdot(state, out).real


def photons(state):
    return float(np.sum(np.abs(state)**2 * np.arange(SIZE)))


def closed_forms(wc, volume):
    wp = np.sqrt(q**2 / (epsilon_0 * m_e * volume))
    Sigma = w0 + wc
    S = np.sqrt(Sigma**2 + wp**2)
    N_C = (Sigma + wp**2 / (2 * wc)) / (2 * S) - 0.5
    N_D = (Sigma + wp**2 / (2 * w0)) / (2 * S) - 0.5
    return wp, Sigma, S, N_C, N_D


def to_dipole(state, wc, volume):
    """Apply U = exp(-i q x A / hbar) in the eigenbases of x and A."""
    x0, _, A0 = scales(wc, volume)
    X = oscillator_matrices(SIZE)[0]
    pts, vecs = np.linalg.eigh(X)
    phase = np.exp(-1j * q * x0 * A0 / hbar * np.outer(pts, pts))
    return vecs @ (phase * (vecs.T @ state @ vecs)) @ vecs.T


# Model value that makes the effect easy to see: an empty cavity cannot
# confine a transverse mode of 1 to 4 eV to nearly so small a volume, so the
# photon numbers and fields below are not those of a real cavity mode.
V = 10e-27
X, Y, X2, Y2 = oscillator_matrices(SIZE)
wp = closed_forms(w0, V)[0]
print(f"matter quantum hbar*w0 = {hbar*w0/e:.4f} eV")
print(f"mode volume V = {V*1e27:.1f} nm^3")
print(f"coupling hbar*wp = {hbar*wp/e:.6f} eV")
print(f"bare oscillator rms x = {scales(w0, V)[0]*1e9:.5f} nm")

for mode_eV in (1.0, 2.0, 4.0):
    wc = mode_eV * e / hbar
    x0, p0, A0 = scales(wc, V)
    wp, Sigma, S, N_C, N_D = closed_forms(wc, V)
    E_C, g_C = ground("C", wc, V)
    E_D, g_D = ground("D", wc, V)
    n_C, n_D = photons(g_C), photons(g_D)

    # spectrum and photon numbers against the closed forms
    assert abs(E_C - hbar * S / 2 / e) < 1e-9
    assert abs(E_D - hbar * S / 2 / e) < 1e-9
    assert abs(n_C - N_C) < 1e-9 and abs(n_D - N_D) < 1e-9
    gap = wp**2 * (wc - w0) / (4 * w0 * wc * S)
    assert abs(n_D - n_C - gap) < 1e-9

    # the two ground states are one state seen through U
    same = abs(np.vdot(g_D, to_dipole(g_C, wc, V)))
    assert abs(same - 1) < 1e-8

    # quadrature variances in units of the vacuum value
    q2_C, q2_D = mean(g_C, None, X2), mean(g_D, None, X2)
    p2_C, p2_D = mean(g_C, None, Y2), mean(g_D, None, Y2)
    assert abs(q2_C - Sigma / S) < 1e-8
    assert abs(q2_D - Sigma / S) < 1e-8
    assert abs(p2_C - (wc * Sigma + wp**2) / (wc * S)) < 1e-8
    assert abs(p2_D - (w0 * Sigma + wp**2) / (w0 * S)) < 1e-8

    # number operators carried over to the other gauge
    k = q * x0 * A0 / hbar
    c_C, c_D = mean(g_C, X, Y), mean(g_D, X, Y)
    C_in_D = n_D + k * c_D + k**2 * mean(g_D, X2)
    D_in_C = n_C - k * c_C + k**2 * mean(g_C, X2)
    assert abs(C_in_D - n_C) < 1e-8
    assert abs(D_in_C - n_D) < 1e-8

    # matter-field correlation, whose sign depends on the gauge
    sign = np.sign(q)
    assert abs(c_C - sign * np.sqrt(w0 / wc) * wp / S) < 1e-8
    assert abs(c_D + sign * np.sqrt(wc / w0) * wp / S) < 1e-8

    print(f"--- mode quantum hbar*wc = {mode_eV:.1f} eV ---")
    print(f"hbar*Sigma = {hbar*Sigma/e:.6f} eV, hbar*S = {hbar*S/e:.6f} eV")
    print(f"ground energy Coulomb, dipole = {E_C:.8f}, {E_D:.8f} eV")
    print(f"photon number Coulomb N_C = {n_C:.8f}")
    print(f"photon number dipole  N_D = {n_D:.8f}")
    print(f"N_D - N_C = {n_D-n_C:+.8f}")
    print(f"Coulomb number evaluated in dipole gauge = {C_in_D:.8f}")
    print(f"dipole number evaluated in Coulomb gauge = {D_in_C:.8f}")

    if mode_eV == 1.0:
        assert n_C > n_D
        E0 = np.sqrt(hbar * wc / (2 * epsilon_0 * V))
        pol = q * x0 / (epsilon_0 * V)
        D2 = E0**2 * p2_C - 2 * E0 * pol * c_C + pol**2 * mean(g_C, X2)
        assert abs(D2 / (E0**2 * p2_D) - 1) < 1e-8
        weak_C = wp**2 * w0 / (4 * wc * Sigma**2)
        weak_D = wp**2 * wc / (4 * w0 * Sigma**2)
        assert abs(weak_C / n_C - 1) < 0.1
        assert abs(weak_D / n_D - 1) < 0.1
        print(f"weak-coupling N_C, N_D = {weak_C:.8f}, {weak_D:.8f}")
        print(f"ratio N_D/N_C = {n_D/n_C:.5f}")
        print(f"vacuum rms field = {E0*1e-9:.6f} V/nm")
        print(f"rms transverse E = {E0*np.sqrt(p2_C)*1e-9:.6f} V/nm")
        print(f"rms D/eps0 = {np.sqrt(D2)*1e-9:.6f} V/nm")
    if mode_eV == 2.0:
        rho_C = g_C.T @ g_C.conj()
        rho_D = g_D.T @ g_D.conj()
        assert np.max(np.abs(rho_C - rho_D)) < 1e-8
        overlap = abs(np.vdot(g_C, g_D))
        assert overlap < 0.999
        print(f"largest difference of photon states below 1e-8:"
              f" {np.max(np.abs(rho_C - rho_D)) < 1e-8}")
        print(f"overlap of the two joint vectors = {overlap:.6f}")
        print(f"x-P correlation Coulomb, dipole = {c_C:+.6f}, {c_D:+.6f}"
              " (vacuum units)")
    if mode_eV == 4.0:
        assert n_D > n_C

# stronger coupling: the closed forms are not perturbative
wc, V_small = 1.0 * e / hbar, 1e-27
wp_s, _, _, N_C, N_D = closed_forms(wc, V_small)
s_C = photons(ground("C", wc, V_small)[1])
s_D = photons(ground("D", wc, V_small)[1])
assert abs(s_C - N_C) < 1e-7 and abs(s_D - N_D) < 1e-7
print("--- mode quantum 1.0 eV, other volumes ---")
print(f"V = {V_small*1e27:.0f} nm^3: hbar*wp = {hbar*wp_s/e:.5f} eV,"
      f" N_C = {s_C:.6f}, N_D = {s_D:.6f}")

# weak coupling: the ratio tends to (wc/w0)^2
V_large = 1e-23
r = (photons(ground("D", wc, V_large)[1])
     / photons(ground("C", wc, V_large)[1]))
assert abs(r / (wc / w0)**2 - 1) < 1e-3
print(f"V = {V_large*1e27:.0f} nm^3: N_D/N_C = {r:.6f},"
      f" limit (wc/w0)^2 = {(wc/w0)**2:.6f}")

# projection on few matter levels: a separate, removable discrepancy
print("--- matter levels kept, mode quantum 1.0 eV, V = 10 nm^3 ---")
exact = hbar * closed_forms(wc, V)[2] / 2 / e
energy_gaps, number_gaps = [], []
for levels in (2, 3, 4, 8, SIZE):
    E_C, g_C = ground("C", wc, V, levels)
    E_D, g_D = ground("D", wc, V, levels)
    assert E_C > exact - 1e-10 and E_D > exact - 1e-10
    n_C, n_D = photons(g_C), photons(g_D)
    energy_gaps.append(abs(E_C - E_D))
    number_gaps.append(n_C - n_D)
    print(f"{levels:2d} levels: E_C = {E_C:.7f} eV, E_D = {E_D:.7f} eV,"
          f" N_C = {n_C:.6f}, N_D = {n_D:.6f}")
assert energy_gaps[0] > 5e-5
assert energy_gaps[-1] < 1e-9
assert number_gaps[-1] > 1e-3

print("finished without a failed check")
```

Printed output:

```
matter quantum hbar*w0 = 2.0000 eV
mode volume V = 10.0 nm^3
coupling hbar*wp = 0.371328 eV
bare oscillator rms x = 0.13802 nm
--- mode quantum hbar*wc = 1.0 eV ---
hbar*Sigma = 3.000000 eV, hbar*S = 3.022893 eV
ground energy Coulomb, dipole = 1.51144668, 1.51144668 eV
photon number Coulomb N_C = 0.00761667
photon number dipole  N_D = 0.00191500
N_D - N_C = -0.00570167
Coulomb number evaluated in dipole gauge = 0.00761667
dipole number evaluated in Coulomb gauge = 0.00191500
weak-coupling N_C, N_D = 0.00766023, 0.00191506
ratio N_D/N_C = 0.25142
vacuum rms field = 0.951187 V/nm
rms transverse E = 0.969110 V/nm
rms D/eps0 = 0.958404 V/nm
--- mode quantum hbar*wc = 2.0 eV ---
hbar*Sigma = 4.000000 eV, hbar*S = 4.017199 eV
ground energy Coulomb, dipole = 2.00859928, 2.00859928 eV
photon number Coulomb N_C = 0.00214982
photon number dipole  N_D = 0.00214982
N_D - N_C = +0.00000000
Coulomb number evaluated in dipole gauge = 0.00214982
dipole number evaluated in Coulomb gauge = 0.00214982
largest difference of photon states below 1e-8: True
overlap of the two joint vectors = 0.995755
x-P correlation Coulomb, dipole = -0.092434, +0.092434 (vacuum units)
--- mode quantum hbar*wc = 4.0 eV ---
hbar*Sigma = 6.000000 eV, hbar*S = 6.011479 eV
ground energy Coulomb, dipole = 3.00573969, 3.00573969 eV
photon number Coulomb N_C = 0.00047876
photon number dipole  N_D = 0.00191232
N_D - N_C = +0.00143355
Coulomb number evaluated in dipole gauge = 0.00047876
dipole number evaluated in Coulomb gauge = 0.00191232
--- mode quantum 1.0 eV, other volumes ---
V = 1 nm^3: hbar*wp = 1.17424 eV, N_C = 0.072603, N_D = 0.019104
V = 10000 nm^3: N_D/N_C = 0.250001, limit (wc/w0)^2 = 0.250000
--- matter levels kept, mode quantum 1.0 eV, V = 10 nm^3 ---
 2 levels: E_C = 1.5120072 eV, E_D = 1.5115339 eV, N_C = 0.007159, N_D = 0.001915
 3 levels: E_C = 1.5114598 eV, E_D = 1.5114474 eV, N_C = 0.007600, N_D = 0.001915
 4 levels: E_C = 1.5114470 eV, E_D = 1.5114467 eV, N_C = 0.007616, N_D = 0.001915
 8 levels: E_C = 1.5114467 eV, E_D = 1.5114467 eV, N_C = 0.007617, N_D = 0.001915
22 levels: E_C = 1.5114467 eV, E_D = 1.5114467 eV, N_C = 0.007617, N_D = 0.001915
finished without a failed check
```
